# Band dispersion and velocity in the gapless Kane model: test program

```python
"""
Gapless Kane model: result under test.
With the Gamma6-Gamma8 gap zero and P*k << Delta, the levels near zero are
E = +-hbar*v*k (each twice) and E = 0 (twice), v = sqrt(2/3)*P/hbar.
Symbols: P Kane matrix element (eV nm), Ep = 2*m0*P^2/hbar^2 (eV),
gap = E(Gamma6) - E(Gamma8), delta = spin-orbit splitting (eV),
k wavevector (1/nm), gammas = reduced Luttinger parameters (remote bands).
Energy zero is the Gamma8 level. Energies are in eV inside the program.
"""
import numpy as np
from scipy import constants as const

HBAR_EV = const.hbar / const.e                              # eV s
T0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18       # eV nm^2

# Rough typical inputs, Hg-rich HgCdTe near gap closing
Ep = 18.8
Delta = 1.0
k_ex = 0.1
gammas_ex = (4.0, 0.5, 1.3)
drift_T = 0.35e-3        # eV per K
slope_x = 1.7            # eV per unit Cd fraction
T_close, T_room = 77.0, 300.0
err_T, err_x = 10.0, 0.002

P = np.sqrt(Ep * T0)
hv = np.sqrt(2 / 3) * P                                    # hbar*v, eV nm
v = hv * 1e-9 / HBAR_EV                                    # m/s

# Orbital momentum on (X, Y, Z) and spin one half
L = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b, c], L[a, c, b] = -1j, 1j
S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                    [[1, 0], [0, -1]]], complex)
LS = sum(np.kron(L[i], S[i]) for i in range(3))
J = [np.kron(L[i], np.eye(2)) + np.kron(np.eye(3), S[i]) for i in range(3)]


def hamiltonian(kvec, gap, delta, gammas=None):
    """8x8 matrix in the order S, X, Y, Z, each with spin up and down."""
    kvec = np.asarray(kvec, float)
    orb = np.zeros((4, 4), complex)
    orb[0, 0] = gap
    orb[0, 1:] = 1j * P * kvec
    orb[1:, 0] = -1j * P * kvec
    if gammas is not None:
        g1, g2, g3 = gammas
        k2 = kvec @ kvec
        remote = 6 * g3 * np.outer(kvec, kvec)
        for i in range(3):
            remote[i, i] = (g1 - 2 * g2) * k2 + 6 * g2 * kvec[i]**2
        orb[0, 0] += T0 * k2
        orb[1:, 1:] -= T0 * remote
    h = np.kron(orb, np.eye(2))
    h[2:, 2:] += (2 * delta / 3) * (LS - 0.5 * np.eye(6))
    return h


def levels(kvec, gap, delta, gammas=None):
    return np.linalg.eigvalsh(hamiltonian(kvec, gap, delta, gammas))


direction = np.array([0.3, -0.5, 0.8])
direction /= np.linalg.norm(direction)
z_axis = np.array([0.0, 0.0, 1.0])
diag_axis = np.ones(3) / np.sqrt(3)
BIG = 1e6                                                  # eV, large-Delta limit
eps = hv * k_ex

# Couplings of S to the J=1/2 and J=3/2 multiplets
ls_val, ls_vec = np.linalg.eigh(LS)
assert np.allclose(ls_val, [-1, -1, .5, .5, .5, .5])
block = hamiltonian(k_ex * direction, 0, Delta)[:2, 2:] @ ls_vec
c7 = np.linalg.svd(block[:, :2], compute_uv=False)
c8 = np.linalg.svd(block[:, 2:], compute_uv=False)
assert np.allclose(c7, P * k_ex / np.sqrt(3), rtol=1e-10)
assert np.allclose(c8, P * k_ex * np.sqrt(2 / 3), rtol=1e-10)

# Cubic dispersion and flat band, for several gaps and directions
for gap in (-0.2, 0.0, 0.3):
    for axis in (direction, z_axis, diag_axis):
        pk2 = (P * k_ex)**2
        roots = np.roots([1, Delta - gap, -gap * Delta - pk2,
                          -2 * Delta * pk2 / 3]).real
        expected = np.sort(np.r_[roots, roots, 0, 0])
        assert np.allclose(levels(k_ex * axis, gap, Delta), expected, atol=1e-10)

# Large-Delta limit: cones, flat band, and dispersion with a gap
limit = levels(k_ex * direction, 0, BIG)[2:]
assert np.allclose(limit, [-eps, -eps, 0, 0, eps, eps], atol=1e-7)
for gap in (-0.05, 0.08):
    root = np.sqrt(gap**2 / 4 + eps**2)
    expected = np.repeat([gap / 2 - root, 0, gap / 2 + root], 2)
    assert np.allclose(levels(k_ex * direction, gap, BIG)[2:], expected, atol=1e-7)

# Character of the states in the large-Delta limit
_, vec = np.linalg.eigh(hamiltonian(k_ex * direction, 0, BIG))
s_weight = np.sum(abs(vec[:2])**2, axis=0)
assert np.allclose(s_weight[2:], [.5, .5, 0, 0, .5, .5], atol=1e-5)
Jk = sum(direction[i] * J[i] for i in range(3))
flat = vec[2:, 4:6]
jk_square = np.diag(flat.conj().T @ Jk @ Jk @ flat).real
assert np.allclose(jk_square, 9 / 4, atol=1e-5)

# Slope at small k does not depend on Delta; SI formula as second road
v_si = np.sqrt(Ep * const.e / (3 * const.m_e))
k_small = 1e-5
for delta in (0.3, 1.0, 5.0):
    slope = levels(k_small * direction, 0, delta)[-1] / k_small
    assert abs(slope * 1e-9 / HBAR_EV / v_si - 1) < 2e-5
assert abs(v / 1.05e6 - 1) < 0.005

# Finite-Delta expansion of energies and speeds
full = levels(k_ex * direction, 0, Delta)
E_up, E_down = full[-1], full[2]
shift_so = eps**2 / (4 * Delta)
for energy, sign in ((E_up, 1), (E_down, -1)):
    assert abs(energy - sign * eps - shift_so) < 0.3 * eps**3 / Delta**2
dk = 1e-4
slopes = (levels((k_ex + dk) * direction, 0, Delta)
          - levels((k_ex - dk) * direction, 0, Delta)) / (2 * dk)
speed_up, speed_down = slopes[-1] / hv, -slopes[2] / hv
assert abs(speed_up - 1 - eps / (2 * Delta)) < (eps / Delta)**2
assert abs(speed_down - 1 + eps / (2 * Delta)) < (eps / Delta)**2

# First-order shifts from remote bands, checked at small k and large Delta
g1, g2, g3 = gammas_ex
k_test = 0.02
for axis, g in ((z_axis, g2), (diag_axis, g3)):
    lev = levels(k_test * axis, 0, 1e4, gammas_ex)
    cone_shift = T0 * k_test**2 / 2 * (1 - g1 - 2 * g)
    heavy = -T0 * k_test**2 * (g1 - 2 * g)
    assert abs((lev[-1] - hv * k_test) / cone_shift - 1) < 0.01
    assert abs((lev[2] + hv * k_test) / cone_shift - 1) < 0.01
    assert abs(lev[4] / heavy - 1) < 0.01
real_001 = levels(k_ex * z_axis, 0, Delta, gammas_ex)
real_111 = levels(k_ex * diag_axis, 0, Delta, gammas_ex)
remote_001 = T0 * k_ex**2 / 2 * (1 - g1 - 2 * g2)
remote_111 = T0 * k_ex**2 / 2 * (1 - g1 - 2 * g3)

# Gap from mistuning, and the band-edge mass it produces
gap_T = drift_T * err_T
gap_x = slope_x * err_x
gap_room = drift_T * (T_room - T_close)
mass_room = gap_room * const.e / (2 * v**2) / const.m_e
k_mass = 1e-3
rise = levels(k_mass * direction, gap_room, BIG)[-1] - gap_room
assert abs(T0 * k_mass**2 / rise / mass_room - 1) < 1e-3
E_gap_T = levels(k_ex * z_axis, gap_T, Delta)[-1]
E_gap_room = levels(k_ex * z_axis, gap_room, Delta)[-1]

# Carrier density: formula against a count of allowed wavevectors
density = k_ex**3 / (3 * np.pi**2)                         # 1/nm^3
n_side = 40
axis_k = (np.arange(-n_side, n_side) + 0.5) * k_ex / n_side
k_sq = (axis_k[:, None, None]**2 + axis_k[None, :, None]**2
        + axis_k[None, None, :]**2)
counted = 2 * np.sum(k_sq < k_ex**2) * (k_ex / n_side / (2 * np.pi))**3
assert abs(counted / density - 1) < 0.005
kT = const.k * T_close / const.e

meV = 1e3
print(f"Input Ep = {Ep:.1f} eV; Delta = {Delta:.1f} eV; k = {k_ex:.2f} 1/nm")
print(f"Input gamma1, gamma2, gamma3 = {g1:.1f}, {g2:.1f}, {g3:.1f}")
print(f"hbar^2/(2 m0) = {T0:.5f} eV nm^2")
print(f"P = {P:.4f} eV nm")
print(f"hbar v = {hv:.4f} eV nm")
print(f"v = {v:.4e} m/s")
print(f"v/c = {v / const.c:.5f}")
print(f"Ideal cone energy hbar v k = {eps * meV:.2f} meV")
print(f"Coupling S-Gamma8 = {c8[0] * meV:.2f} meV")
print(f"Coupling S-Gamma7 = {c7[0] * meV:.2f} meV")
print("Finite Delta, no remote bands:")
print(f"  upper cone = {E_up * meV:.2f} meV")
print(f"  lower cone = {E_down * meV:.2f} meV")
print(f"  leading shift of both cones = {shift_so * meV:.2f} meV")
print(f"  group speed / v, upper cone = {speed_up:.4f}")
print(f"  group speed / v, lower cone = {speed_down:.4f}")
print("First-order remote-band shift of the cones:")
print(f"  [001] {remote_001 * meV:.2f} meV; [111] {remote_111 * meV:.2f} meV")
print("Finite Delta with remote bands:")
for name, lev in (("[001]", real_001), ("[111]", real_111)):
    print(f"  {name} upper cone = {lev[-1] * meV:.2f} meV")
    print(f"  {name} heavy holes = {lev[4] * meV:.2f} meV")
    print(f"  {name} lower cone = {lev[2] * meV:.2f} meV")
print(f"Heavy-hole mass [001] = {1 / (g1 - 2 * g2):.2f} m0")
print(f"Heavy-hole mass [111] = {1 / (g1 - 2 * g3):.2f} m0")
print(f"Input gap drift = {drift_T * meV:.2f} meV/K")
print(f"Input gap slope = {slope_x:.1f} eV per unit Cd fraction")
print(f"Gap from {err_T:.0f} K error = {gap_T * meV:.1f} meV")
print(f"Gap from Cd fraction error {err_x:.3f} = {gap_x * meV:.1f} meV")
print(f"Gap, {T_close:.0f} K to {T_room:.0f} K = {gap_room * meV:.0f} meV")
print(f"Band-edge electron mass at that gap = {mass_room:.4f} m0")
print("Upper band at k, finite Delta, no remote bands:")
print(f"  with the {err_T:.0f} K error = {E_gap_T * meV:.1f} meV")
print(f"  at {T_room:.0f} K = {E_gap_room * meV:.1f} meV")
print(f"k where hbar v k = gap/2, 10 K error = {gap_T / 2 / hv:.4f} 1/nm")
print(f"k where hbar v k = gap/2, 300 K = {gap_room / 2 / hv:.4f} 1/nm")
print(f"Electron density, cone filled to k = {density * 1e21:.2e} cm^-3")
print(f"Thermal energy at {T_close:.0f} K = {kT * meV:.2f} meV")
print(f"Ideal Fermi energy / thermal energy = {eps / kT:.1f}")
print("all good")
```

Running it gives:

```
Input Ep = 18.8 eV; Delta = 1.0 eV; k = 0.10 1/nm
Input gamma1, gamma2, gamma3 = 4.0, 0.5, 1.3
hbar^2/(2 m0) = 0.03810 eV nm^2
P = 0.8463 eV nm
hbar v = 0.6910 eV nm
v = 1.0499e+06 m/s
v/c = 0.00350
Ideal cone energy hbar v k = 69.10 meV
Coupling S-Gamma8 = 69.10 meV
Coupling S-Gamma7 = 48.86 meV
Finite Delta, no remote bands:
  upper cone = 70.23 meV
  lower cone = -67.83 meV
  leading shift of both cones = 1.19 meV
  group speed / v, upper cone = 1.0316
  group speed / v, lower cone = 0.9622
First-order remote-band shift of the cones:
  [001] -0.76 meV; [111] -1.07 meV
Finite Delta with remote bands:
  [001] upper cone = 69.47 meV
  [001] heavy holes = -1.14 meV
  [001] lower cone = -68.60 meV
  [111] upper cone = 69.14 meV
  [111] heavy holes = -0.53 meV
  [111] lower cone = -68.87 meV
Heavy-hole mass [001] = 0.33 m0
Heavy-hole mass [111] = 0.71 m0
Input gap drift = 0.35 meV/K
Input gap slope = 1.7 eV per unit Cd fraction
Gap from 10 K error = 3.5 meV
Gap from Cd fraction error 0.002 = 3.4 meV
Gap, 77 K to 300 K = 78 meV
Band-edge electron mass at that gap = 0.0062 m0
Upper band at k, finite Delta, no remote bands:
  with the 10 K error = 72.0 meV
  at 300 K = 120.0 meV
k where hbar v k = gap/2, 10 K error = 0.0025 1/nm
k where hbar v k = gap/2, 300 K = 0.0565 1/nm
Electron density, cone filled to k = 3.38e+16 cm^-3
Thermal energy at 77 K = 6.64 meV
Ideal Fermi energy / thermal energy = 10.4
all good
```
